# Why alloy disorder reduces the mobility gain of strained SiGe holes

**Question.** Holes in a compressively strained SiGe channel have a smaller in-plane effective mass than holes in a comparable silicon channel. A lighter carrier should be more mobile. Why can the measured gain in mobility be much smaller than the mass ratio suggests, and when does it vanish?

**Answer.** In SiGe the atoms are distributed at random over the lattice sites, and a hole scatters from this randomness even when the lattice is at rest. Silicon has no such process. The lighter mass speeds up the response to the field and weakens all the scattering considered here, but it has to pay for one scattering process more. To see how much this costs, the disorder must be put on the same footing as the scattering that both channels share.

I use Hartree atomic units ($\hbar=e=m_e=1$). The lighter mass is taken as given. Holes occupy one isotropic, parabolic subband with envelope $\psi(z)e^{i\mathbf k\cdot\mathbf r}/\sqrt A$, where $\mathbf r$ and $\mathbf k$ lie in the plane of the channel, $A$ is its area and $\psi$ is real and normalized. The shared scattering is by acoustic phonons. Optical phonons, rough interfaces, charged impurities, screening and band mixing are left out.

**What in the alloy scatters**

Let $c_i=1$ if site $i$ holds a Ge atom and $c_i=0$ if it holds Si. The Ge fraction is $x=\langle c_i\rangle$. If $v_{\rm Ge}$ and $v_{\rm Si}$ are the effective potentials of the two atoms, the crystal potential is

$$\sum_i\left[c_iv_{\rm Ge}+(1-c_i)v_{\rm Si}\right]=\sum_i\left[xv_{\rm Ge}+(1-x)v_{\rm Si}\right]+\sum_i(c_i-x)\,(v_{\rm Ge}-v_{\rm Si}),$$

each potential being centred on its site. The first sum on the right has the full periodicity of the lattice. It shapes the band and the mass but does not scatter. The second sum, the deviation from the average crystal, does.

On the atomic scale the envelope is multiplied by a rapidly varying Bloch factor $u(\mathbf r)$, scaled so that the mean of $|u|^2$ is 1. The hole therefore feels a potential most where $|u|^2$ is large. Define the strength $\Delta U$ by $\int|u|^2(v_{\rm Ge}-v_{\rm Si})\,d^3r=\Delta U\,\Omega$, where $\Omega$ is the volume per atom. The sites of the average crystal are equivalent, so $\Delta U$ is the same for all of them. If the envelope hardly changes across one site, only this weighted integral matters. For a transition $\mathbf k\to\mathbf k'$ with $\mathbf q=\mathbf k'-\mathbf k$, the matrix element is then

$$M_{\mathbf q}=\frac{\Delta U\,\Omega}{A}\sum_i(c_i-x)\,\psi^2(z_i)\,e^{-i\mathbf q\cdot\mathbf r_i}.$$

Suppose first that the Ge atoms form a pattern that repeats in the plane every few atoms, a distance much shorter than the hole wavelength. The phases then cancel in the sum unless $\mathbf q$ is a reciprocal vector of that pattern. The small nonzero $\mathbf q$ of thermal holes is not, so $M_{\mathbf q}=0$. An ordered crystal with the same Ge content does not scatter these holes: the cause is disorder, not the presence of Ge.

Now let the sites be filled independently. Different sites are uncorrelated, and since $c_i^2=c_i$,

$$\langle(c_i-x)^2\rangle=\langle c_i\rangle-x^2=x(1-x).$$

In $\langle|M_{\mathbf q}|^2\rangle$ only the terms with equal sites survive, and their phases cancel:

$$\langle|M_{\mathbf q}|^2\rangle=\frac{\Delta U^2\Omega^2}{A^2}\,x(1-x)\sum_i\psi^4(z_i).$$

There is one site per volume $\Omega$, so the sum becomes $(A/\Omega)\int\psi^4dz$. Therefore

$$\langle|M_{\mathbf q}|^2\rangle=\frac{S_{\rm al}F}{A},\qquad S_{\rm al}=x(1-x)\,\Delta U^2\,\Omega,\qquad F=\int\psi^4\,dz.$$

The result does not depend on $\mathbf q$: the hole is scattered equally into all directions. The factor $F$ measures confinement. A hole squeezed into a thin layer averages over fewer atoms and sees larger fluctuations. For a well of width $L$ with hard walls, $\psi^2=(2/L)\sin^2(\pi z/L)$. The mean of $\sin^4$ is $3/8$, so $F=(4/L^2)(3L/8)=3/(2L)$.

**The scattering that both channels share**

A longitudinal sound wave compresses the lattice and shifts the band edge by $\Xi\,\nabla\cdot\mathbf u$, where $\mathbf u$ is the displacement and $\Xi$ the deformation potential. Let $\rho$ be the mass density, $v$ the sound speed, $\omega=vQ$ the frequency at wavevector $Q$, and $\mathcal V$ the crystal volume. Absorption is proportional to the phonon number $N$ and emission to $N+1$. Together they give, before the overlap with the well is included,

$$\frac{\Xi^2Q^2}{2\rho\mathcal V\omega}(2N+1),\qquad 2N+1=\coth\frac{\omega}{2kT}\simeq\frac{2kT}{\omega}.$$

The last form is equipartition, valid for $\omega\ll kT$. With $\omega^2=v^2Q^2$ and the elastic constant $c=\rho v^2$, the wavevector drops out:

$$\frac{\Xi^2Q^2}{2\rho\mathcal V\omega}\,\frac{2kT}{\omega}=\frac{\Xi^2kT}{\rho v^2\mathcal V}=\frac{S_{\rm ph}}{\mathcal V},\qquad S_{\rm ph}=\frac{\Xi^2kT}{c}.$$

The in-plane part of the phonon wavevector is fixed by $\mathbf q$, but its component $q_z$ is free. Each $q_z$ enters with the squared overlap $|I(q_z)|^2$, where $I(q_z)=\int\psi^2e^{iq_zz}dz$. Write $\mathcal V=AL_z$ and replace the sum over $q_z$ by $(L_z/2\pi)\int dq_z$. Parseval's theorem then gives

$$\frac{S_{\rm ph}}{A}\int\frac{dq_z}{2\pi}\,|I(q_z)|^2=\frac{S_{\rm ph}}{A}\int\psi^4\,dz=\frac{S_{\rm ph}F}{A}.$$

This has the same form as the alloy result, with the same $F$. To a slow hole, thermal compression and random composition are both potentials that fluctuate from point to point without long-range correlation. They differ in origin: $S_{\rm ph}$ is proportional to temperature, while $S_{\rm al}$ is frozen into the crystal.

**From strength to mobility**

For weak scattering the golden rule applies. If the phonon energy is also neglected in the energy balance, the momentum relaxation rate for a total strength $S$ is

$$\frac1\tau=2\pi\sum_{\mathbf k'}\frac{SF}{A}(1-\cos\theta)\,\delta(E'-E),$$

where $\theta$ is the scattering angle. Spin is conserved, so one spin state is counted. The sum becomes $A\int k'dk'd\theta/(2\pi)^2$, and $k'dk'=m\,dE'$ because $E'=k'^2/2m$. The cosine averages to zero over the angle, which leaves

$$\frac1\tau=2\pi\,SF\,\frac{m}{2\pi}=m\,S\,F.$$

The mass enters through the density of final states: a lighter hole has fewer states to scatter into.

The thermal dilatation has zero mean and is independent of which atom sits where, so the two potentials do not interfere on average. Their strengths add, $S=S_{\rm ph}+S_{\rm al}$, and so do the rates.

The mobility follows from the Boltzmann equation. With the Fermi function $f$ and the constant density of states of a two-dimensional band,

$$\mu=\frac1m\,\frac{\int_0^\infty E\,\tau\,(-f')\,dE}{\int_0^\infty f\,dE}=\frac{\tau}{m}.$$

The second equality holds because $\tau$ does not depend on energy, and integration by parts turns $\int E(-f')dE$ into $\int f\,dE$; the boundary term $-Ef$ vanishes at both ends. Hence

$$\mu=\frac{1}{m^2(S_{\rm ph}+S_{\rm al})F}.$$

One power of the mass is inertia, the other is the density of states. Because the rates are independent of energy, the inverse mobilities of the two processes add without error in this model. With energy-dependent rates that addition is generally an approximation.

**The gain**

Let silicon have mass $m_0$ and strength $S_{\rm ph}$, and SiGe mass $m_1$ and strength $S_{\rm ph}+S_{\rm al}$. Take $F$, $\Xi$ and $c$ to be equal in both. Dividing the mobilities gives

$$G=\frac{\mu_{\rm SiGe}}{\mu_{\rm Si}}=\frac{(m_0/m_1)^2}{1+R},\qquad R=\frac{S_{\rm al}}{S_{\rm ph}}=\frac{x(1-x)\,\Delta U^2\,\Omega\,c}{\Xi^2kT}.$$

The lighter mass does reduce alloy scattering, but it reduces phonon scattering by the same factor. So $R$ contains no mass, and no well width either. Within the approximations made here, a lighter mass does not change the share of the scattering that comes from disorder.

What the mass "suggests" depends on what is held fixed. At equal scattering time the gain would be $m_0/m_1$. At equal scattering potentials it would be $(m_0/m_1)^2$. Any disorder brings the gain below the second value. It falls below the first when $1+R>m_0/m_1$, that is

$$R>\frac{m_0}{m_1}-1,$$

and the SiGe channel becomes the slower one when

$$R>\left(\frac{m_0}{m_1}\right)^2-1.$$

If the wells differ in shape, $G$ gains a factor $F_{\rm Si}/F_{\rm SiGe}$, so a more tightly confined SiGe layer loses further. If both channels share another short-range static disorder of strength $S_{\rm o}$, uncorrelated with the rest, then $S_{\rm ph}$ in the denominator of $R$ becomes $S_{\rm ph}+S_{\rm o}$. Alloy disorder then matters less, because it is added to a larger background.

**A numerical case**

Take round model parameters, not fitted to a material: $m_0=0.4$, $m_1=0.25$, $x=0.25$, $\Delta U=0.025$ hartree, $\Omega=140$ bohr³, $\Xi=0.3$ hartree, $c=0.006$ hartree/bohr³ and $L=60$ bohr. At 300 K, $kT=0.00095$ hartree. The strengths, in hartree² bohr³, are

$$S_{\rm ph}=\frac{0.3^2\times0.00095}{0.006}=0.01425,$$

$$S_{\rm al}=0.25\times0.75\times0.025^2\times140=0.0164.$$

Their ratio is $R=1.15$: disorder scatters slightly more than the phonons do. With $F=3/(2\times60)=0.025$ bohr⁻¹, the rates in atomic units are

- Si, phonons: $0.4\times0.01425\times0.025=1.425\times10^{-4}$
- SiGe, phonons: $0.25\times0.01425\times0.025=0.891\times10^{-4}$
- SiGe, alloy: $0.25\times0.0164\times0.025=1.025\times10^{-4}$

The lighter hole scatters less from phonons, as expected, but its total rate of $1.916\times10^{-4}$ exceeds that of silicon. The gain is the product of a mass factor and a ratio of scattering times:

$$G=\frac{0.4}{0.25}\times\frac{1.425}{1.916}=1.6\times0.744=1.19.$$

In mobilities, silicon has 746 cm²/(V s). The SiGe channel would reach 1911 cm²/(V s) with phonons alone, a gain of 2.56. Disorder alone would limit it to 1660 cm²/(V s). Together they give 888 cm²/(V s). A mass that promises a factor of 1.6 or 2.56, depending on the argument, delivers 19 %.

**Cooling the channel**

Cooling removes phonons but leaves the disorder in place. At 200 K, $R=1.15\times300/200=1.73$ and $G=2.56/2.73=0.94$. Both mobilities have risen, but silicon has gained more and is now ahead. The formula puts the break-even point at $R=2.56-1=1.56$, or

$$T=300\ {\rm K}\times\frac{1.151}{1.56}\approx221\ {\rm K}.$$

Explicit sums over final states with the full phonon occupation give slightly larger gains: 1.20 at 300 K, 0.95 at 200 K and 1.01 at 221 K. The crossing within that calculation therefore lies between 200 and 221 K. The sign of this shift can be understood. With $y=\omega/kT$, the occupation factor exceeds equipartition by the factor $(y/2)\coth(y/2)\simeq1+y^2/12$. This raises the whole rate in silicon but only the phonon part in SiGe, so the ratio of mobilities goes up. These sums still treat the collisions as elastic, however. The energy a phonon gives or takes matters at the same order: a hole with less energy than a phonon cannot emit it, for example, which lowers the rate. When the phonon energy is kept in the energy balance and the Boltzmann equation is solved for non-degenerate holes, the phonon-limited mobilities lie 2 to 4 % above the equipartition values instead of 1 to 2 % below them, and the shift changes sign: the gain is 1.18 at 300 K, 0.98 at 221 K and 0.91 at 200 K, with the crossing near 229 K. The break-even temperature of the formula is therefore only approximate.

The trend should not be continued to very low temperature. Equipartition fails there, and the omitted static scatterers can dominate. In the opposite limit $R\to0$ and the model returns to the full factor $(m_0/m_1)^2$, but optical phonons, also omitted, become more important on heating.

**Changing the composition**

The factor $x(1-x)$ rises linearly from zero. For small $x$, $R\simeq rx$, and the numbers above give $r=1.151/0.1875=6.1$ at 300 K. Suppose, for illustration, that the mass ratio also grows linearly, $m_0/m_1=1+\beta x$. To first order in $x$,

$$G\simeq(1+2\beta x)(1-rx)\simeq1+(2\beta-r)\,x.$$

The first Ge atoms help only if $\beta>r/2\approx3.1$. A straight line from 1 to the ratio 1.6 at $x=0.25$ has $\beta=0.6/0.25=2.4$, so on that assumption the mobility would first drop and recover later. At $x=1$ the alloy term vanishes: pure Ge has no alloy disorder, although its other parameters differ from those used here.

**How far the argument can be trusted**

The long-wavelength step is safe in this example. For backscattering of a SiGe hole with $E=kT$, giving each site a finite, uniform volume changes the squared matrix element by about 0.4 % through the in-plane phase alone, and by about 1 % when the variation of the envelope across the site is included. Neglecting the phonon energy is rougher: in the same kind of collision in silicon its root-mean-square value is about $0.34\,kT$, and the explicit sums neglect it too.

Weak scattering requires $k\ell\gg1$, with $\ell=k\tau/m$ the mean free path. Since $k\ell=k^2\tau/m=2E\tau$, a SiGe hole with $E=kT$ has $k\ell=2\times0.00095/(1.916\times10^{-4})\approx10$. Corrections of the order of $1/(k\ell)$, here about a tenth, must be expected, and slower holes are less well described. Nor does a large $k\ell$ guarantee that the scattering at each single site is weak. If it is not, repeated scattering at the same site makes the alloy strength depend on the mass. A rough estimate treats each site as a uniform sphere in three dimensions with $m=0.25$. It changes $S_{\rm al}$ by about 5 %, down for repulsive Ge sites and up for attractive ones, which moves $G$ to 1.22 or 1.16; for $m=0.4$ the change is 8 to 9 %.

The rate law $1/\tau=mSF$ was also tested in its purely two-dimensional form, by following the Schrödinger dynamics of a wave in a random plane. Doubling the mass doubled the momentum decay rate within the sampling error of a few per cent. Adding a second random potential raised the rate to 0.0253 in model units, against 0.0244 from adding the strengths. The 4 % difference lies within the 10 % allowed for finite sampling and corrections to weak scattering; the two causes were not separated. The numerical output below lists these rates, together with the values from the closed formulas and the explicit elastic sums. The results that keep the phonon energy, the site correction with the envelope included, the sphere estimate, the six-band masses and the gains with optical phonons or a common background come from separate calculations not shown here.

The single isotropic, parabolic subband is an idealization, especially for silicon. In real hole subbands the mass depends on direction and energy, and the mass that sets the inertia need not equal the one that sets the density of states. The factor $(m_0/m_1)^2$ is then only a guide. In an unstrained silicon well of this width with hard walls, the light-hole states mix with the split-off band, and the next subband lies only about $kT$ above the lowest level at 300 K. It would be partly filled. A six-band $\mathbf k\cdot\mathbf p$ estimate for such a (001) well gives thermally averaged masses of about 1.1 for the density of states and 0.7 for the inertia, well away from the single value 0.4. The ratio of these mass products between Si and strained SiGe comes out between about 2.5 and 6, depending on the band parameters assumed for the alloy. The scattering processes left out here can also change a measured gain. The silicon value of 746 cm²/(V s) is higher than measured hole mobilities, which are about 450 cm²/(V s) in bulk silicon and often 100 to 200 cm²/(V s) in a channel, so the real shared background is larger than acoustic phonons alone. If a common short-range background $S_{\rm o}$ lowers the silicon mobility to 200 cm²/(V s), $R$ falls to 0.31, $G$ rises to 1.96, and the crossing on cooling no longer occurs. Optical phonons alone, for couplings between 5 and $13\times10^8$ eV/cm, raise $G$ at 300 K to between 1.26 and 1.41. The model shows that alloy disorder can remove most of the advantage of a lighter mass when acoustic phonons are the main competing process; a small measured gain does not by itself prove that disorder is the cause.

Two further assumptions concern the material itself. If Ge atoms cluster or avoid each other, the sites are no longer independent and $x(1-x)$ must be replaced by a correlated variance, larger or smaller. And $\Delta U$ is an effective strength, not a difference of free-atom energies. Since it enters squared, a small relative error $\delta$ in $\Delta U$ changes $R$ by the fraction $2\delta$ and $G$ by the fraction $-2\delta R/(1+R)$. In the example at 300 K, a 10 % error in $\Delta U$ therefore changes the gain factor $G$ by about 11 %; for small $R$ the effect is weaker.

## Computed values

```
Si channel mass: 0.4 m_e
SiGe channel mass: 0.25 m_e
Ge fraction x: 0.25
site potential difference dU: 0.025 hartree
volume per atom Omega: 140 bohr^3
deformation potential Xi: 0.3 hartree
elastic constant c: 0.006 hartree/bohr^3
sound speed: 0.004 a.u.
well width L: 60 bohr
temperature: 300 K
thermal energy kT: 0.00095 hartree
form factor F: 0.025 1/bohr
phonon strength S_ph: 0.01425 hartree^2 bohr^3
alloy strength S_al: 0.01641 hartree^2 bohr^3
ratio R = S_al/S_ph: 1.151
Si phonon rate: 0.0001425 a.u.
SiGe phonon rate: 8.907e-05 a.u.
SiGe alloy rate: 0.0001025 a.u.
Si mobility: 17543 a.u. = 746.3 cm^2/(V s)
SiGe mobility, phonons only: 44910 a.u. = 1911 cm^2/(V s)
SiGe mobility, alloy only: 39010 a.u. = 1660 cm^2/(V s)
SiGe mobility, both: 20876 a.u. = 888.2 cm^2/(V s)
gain at equal scattering time, m0/m1: 1.6
gain with phonons only, (m0/m1)^2: 2.56
gain with alloy disorder, formula: 1.19
gain with alloy disorder, explicit sums: 1.199
cold temperature: 200 K
R when cold: 1.727
gain when cold, formula: 0.9388
gain when cold, explicit sums: 0.9531
break-even temperature: 221.4 K
gain at break-even, explicit sums: 1.013
random alloy, sampled/formula, mean: 0.9968
random alloy, sampled/formula, lowest: 0.9715
random alloy, sampled/formula, highest: 1.022
ordered alloy, scattering/random formula: 7e-30
site form factor squared, backscattering at E=kT: 0.9961
phonon energy/kT, Si backscattering at E=kT: 0.34
plane, alloy, mass 1: momentum decay rate 0.0144, formula 0.0144 (model units)
plane, alloy, mass 2: momentum decay rate 0.0287, formula 0.0288 (model units)
plane, alloy + thermal, mass 1: momentum decay rate 0.0253, formula 0.0244 (model units)
```
